# The Monomer Condition and the Factor exp(Θ)/S in Vapour Nucleation, part 1

(Sections cited here and not found follow in the second part.)

## 1. The cluster distribution and the nucleation current

Silver evaporated into cool argon soon finds itself at a pressure far above its saturation pressure. Drops do not appear at once, because a small drop has a large surface for its volume and tends to evaporate. A drop that becomes large enough by a run of favourable collisions continues to grow. The number of drops that pass this bottleneck per unit volume and time is the nucleation rate.

The usual estimate treats every cluster as a small piece of liquid with the surface tension of the bulk. Applied to a single atom, this picture assigns a work of formation to an object that is already present in the vapour and costs nothing to make. The question is what becomes of the rate when this work is made to vanish.

### The capillary work

Let the vapour be an ideal gas at temperature $T$ with monomer density $N_1$. At saturation its monomer density is $N_s$, and the supersaturation ratio is

$$S=\frac{N_1}{N_s}. \tag{1}$$

The chemical potential of an ideal gas contains $k_BT\ln N_1$. An atom in the supersaturated vapour therefore lies $k_BT\ln S$ above an atom in the saturated vapour. The latter has the same chemical potential as an atom in the bulk liquid, since the two phases coexist at saturation. The small effect of pressure on the liquid is neglected. Moving $n$ atoms from the vapour into bulk liquid thus changes the free energy by $-nk_BT\ln S$.

A drop also has a surface. If $v$ is the volume per atom in the liquid, a drop of $n$ atoms has the radius $r_n=(3nv/4\pi)^{1/3}$ and the area

$$4\pi r_n^2=4\pi\left(\frac{3v}{4\pi}\right)^{2/3}n^{2/3}=s_1n^{2/3},\qquad s_1=(36\pi)^{1/3}v^{2/3}. \tag{2}$$

The numerical factor follows from $(4\pi)^3(3/4\pi)^2=36\pi$. With a surface tension $\sigma$ that does not depend on size, the surface energy of a one-atom drop in units of $k_BT$ is

$$\Theta=\frac{s_1\sigma}{k_BT}. \tag{3}$$

The classical work of formation is the sum of the two parts,

$$\frac{W_{\rm cl}(n)}{k_BT}=\Theta n^{2/3}-n\ln S, \tag{4}$$

and the classical cluster law takes the monomer density as its prefactor:

$$N_n^{\rm cl}=N_1\exp\left[-\frac{W_{\rm cl}(n)}{k_BT}\right]=N_1S^n e^{-\Theta n^{2/3}}. \tag{5}$$

This would be the distribution of clusters if the supersaturated vapour could be held in equilibrium, with no drop allowed to escape to large sizes. It serves as a reference for the real, flowing distribution.

### Two defects of the classical law

The first defect appears at $n=1$. Equation (5) gives

$$N_1^{\rm cl}=N_1\,S\,e^{-\Theta}, \tag{6}$$

whereas the density of monomers is $N_1$ by definition. For the silver vapour treated in the second half, the right side is $3.2\times10^{-6}N_1$.

The second defect concerns the dependence on $S$. Clusters in an ideal mixture are in equilibrium with monomers when the chemical potential of an $n$-cluster equals $n$ times that of a monomer. Each chemical potential is a function of temperature plus $k_BT$ times the logarithm of the density of its own species. Hence $\ln N_n=n\ln N_1+{}$ a function of $T$ and $n$, or

$$N_n=K_n(T)\,N_1^n. \tag{7}$$

This is the law of mass action. To compare equation (5) with it, divide by $N_1^n$ and insert $N_1=SN_s$:

$$\frac{N_n^{\rm cl}}{N_1^n}=\frac{(SN_s)S^n e^{-\Theta n^{2/3}}}{S^nN_s^n}=S\,N_s^{1-n}e^{-\Theta n^{2/3}}. \tag{8}$$

At fixed temperature the right side should not depend on $S$, but it contains one factor $S$ too many. The defect is the same for every size.

### Removing the work of the monomer

Both defects disappear if the constant $W_{\rm cl}(1)=k_BT(\Theta-\ln S)$ is subtracted from the work at every size. The shifted work is

$$\frac{W(n)}{k_BT}=\Theta\left(n^{2/3}-1\right)-(n-1)\ln S, \tag{9}$$

and it vanishes at $n=1$. The corresponding cluster law is

$$N_n=N_1e^{-W(n)/k_BT}=\frac{e^{\Theta}}{S}\,N_n^{\rm cl}. \tag{10}$$

Setting $n=1$ and using equation (6) gives $N_1$, as it must. Dividing equation (10) by $N_1^n$ and using equation (8) gives $N_s^{1-n}\exp[-\Theta(n^{2/3}-1)]$, which does not contain $S$. Mass action is satisfied.

The term $-(n-1)\ln S$ has a simple reading. Making an $n$-cluster from a vapour in which one monomer is already singled out requires $n-1$ further atoms. The surface term likewise counts the surface energy in excess of that assigned to the monomer.

A vanishing monomer work does not by itself lead to equation (9). One could also write

$$\frac{W_{\rm alt}(n)}{k_BT}=\Theta(n-1)^{2/3}-(n-1)\ln S, \tag{11}$$

which vanishes at $n=1$ and satisfies mass action as well. Equation (9) needs a further assumption: the work of adding one atom to an $n$-cluster is the capillary difference $W_{\rm cl}(n+1)-W_{\rm cl}(n)$ for every $n\ge1$. Under this assumption the work can differ from $W_{\rm cl}$ by a constant alone, and the condition at $n=1$ fixes that constant. The assumption includes the step from monomer to dimer, where a liquid surface has the least meaning.

### Growth and evaporation

The rate is a kinetic quantity, so the effect of the shift has to be followed through the kinetics. Let $f_n$ be the actual density of $n$-clusters. A cluster grows by capturing single atoms and shrinks by losing single atoms; collisions between clusters are neglected. All clusters are assumed to have the temperature of the gas.

One $n$-cluster gains atoms at the rate $a_nN_1$. For a drop at rest that retains every atom striking it, kinetic theory gives the flux $N_1\sqrt{k_BT/2\pi m}$ per unit area, where $m$ is the atomic mass. Hence

$$a_n=s_1n^{2/3}\sqrt{\frac{k_BT}{2\pi m}}. \tag{12}$$

The argument that follows holds for any positive $a_n$ that does not depend on $S$. In particular, the way in which pairs of monomers are counted in $a_1$ does not affect the ratio of the two rates, provided the same $a_1$ is used in both.

An $(n+1)$-cluster loses atoms at the rate $E_{n+1}$. This rate belongs to the cluster and its temperature, not to the density of the surrounding vapour. It can therefore be found in the saturated vapour, where $S=1$ and a true equilibrium exists. There, each growth step is balanced by its reverse:

$$a_nN_s\,N_n^{\rm sat}=E_{n+1}N_{n+1}^{\rm sat}. \tag{13}$$

With capillary work differences, $N_n^{\rm sat}=C\exp(-\Theta n^{2/3})$ with some constant $C$. Solving equation (13) for the evaporation rate gives

$$E_{n+1}=a_nN_s\exp\left\{\Theta\left[(n+1)^{2/3}-n^{2/3}\right]\right\}. \tag{14}$$

The constant $C$ has cancelled. The classical and the shifted work therefore imply the same evaporation rates, and the kinetic equations contain no trace of the choice between them.

In the supersaturated vapour the distribution $N_n$ balances every step. Equation (10) gives

$$\frac{N_{n+1}}{N_n}=S\exp\left\{-\Theta\left[(n+1)^{2/3}-n^{2/3}\right]\right\}=\frac{a_nN_1}{E_{n+1}}, \tag{15}$$

where the last equality uses equation (14) and $N_1=SN_s$. Thus $a_nN_1N_n=E_{n+1}N_{n+1}$.

### The steady current

The net number of clusters passing from size $n$ to size $n+1$, per unit volume and time, is

$$J_n=a_nN_1f_n-E_{n+1}f_{n+1}. \tag{16}$$

The density $f_n$ with $n\ge2$ changes at the rate $J_{n-1}-J_n$. In a steady state this difference is zero, so all $J_n$ have a common value $J$. Replace $E_{n+1}$ in equation (16) by $a_nN_1N_n/N_{n+1}$, which follows from equation (15), and divide by $a_nN_1N_n$:

$$\frac{J}{a_nN_1N_n}=\frac{f_n}{N_n}-\frac{f_{n+1}}{N_{n+1}}. \tag{17}$$

Now sum from $n=1$ to a large size $M$. On the right each intermediate term occurs once with either sign, and the two end terms remain:

$$J\sum_{n=1}^{M}\frac{1}{a_nN_1N_n}=\frac{f_1}{N_1}-\frac{f_{M+1}}{N_{M+1}}. \tag{18}$$

The monomer density is held at its actual value, so $f_1=N_1$ and the first term is one. Drops that reach the size $M+1$ are regarded as removed, so $f_{M+1}=0$ and the second term is zero. For $S>1$ the density $N_n$ grows at large $n$ essentially as $S^n$. The terms of the sum then become negligible, and $M$ may be taken to infinity:

$$\frac1J=\sum_{n=1}^{\infty}\frac{1}{a_nN_1N_n}. \tag{19}$$

The sum has the form of resistances in series. Each growth step contributes a resistance, and the steps with the rarest clusters contribute most.

### The ratio of the rates

The classical rate is defined by the same sum with the classical cluster law:

$$\frac1{J_{\rm cl}}=\sum_{n=1}^{\infty}\frac{1}{a_nN_1N_n^{\rm cl}}. \tag{20}$$

By equation (10), every term of equation (19) is the corresponding term of equation (20) divided by the same number $e^\Theta/S$. The number can be taken out of the sum, and

$$\boxed{\;J=\frac{e^{\Theta}}{S}\,J_{\rm cl}\;} \tag{21}$$

No approximation for the sum has been used, and the attachment law has not been specified.

The origin of the factor can also be seen by repeating the derivation with $N_n^{\rm cl}$ as the reference distribution. It too satisfies equation (15), because a constant factor cancels in the ratio. The first term on the right of equation (18) is then

$$\frac{f_1}{N_1^{\rm cl}}=\frac{N_1}{N_1Se^{-\Theta}}=\frac{e^\Theta}{S}, \tag{22}$$

and equation (21) follows again. The classical expression (20) results if this term is set equal to one, which amounts to feeding the chain of growth steps with $N_1Se^{-\Theta}$ monomers instead of $N_1$. Once the evaporation rates (14) and the true monomer density are accepted, the factor is a consequence of the kinetics.

This conclusion was tested by solving the steady balance equations directly for clusters of up to 400 atoms, with the evaporation rates (14) and a fixed monomer density. The pairs $(\Theta,S)$ were $(8,5)$, $(12,20)$, $(17.3,40)$ and $(17.3,100)$. Each was treated with equation (12) and with an attachment law for colliding spheres. The ratio of the resulting current to the classical rate $J_{\rm cl}$ from the sum (20) agreed with $e^\Theta/S$ to a relative accuracy of $10^{-14}$.

The alternative work (11) shows what the assumption about work differences contributes. With $j=n-1$, it is the classical work of a cluster of $j$ atoms. The terms of its resistance sum therefore contain the same exponentials as equation (20), displaced by one atom, and only the slowly varying attachment coefficient differs. The additional term at $j=0$ is negligible when the barrier is high. The rate is thus close to the classical one: for $\Theta=17.27$ and $S=100$ the ratio to $J_{\rm cl}$ is 1.04, whereas equation (21) gives $3.2\times10^5$. Both works vanish for the monomer. What separates them is mainly the work assumed for adding an atom to the smallest clusters.

## 2. The closed rate and silver vapour

The symbols carried over are the monomer density $N_1=SN_s$, the atomic volume $v$, the atomic mass $m$, the one-atom area $s_1=(36\pi)^{1/3}v^{2/3}$ and the reduced surface energy $\Theta=s_1\sigma/k_BT$. The classical work is $W_{\rm cl}/k_BT=\Theta n^{2/3}-n\ln S$. The shifted work is lower by $k_BT(\Theta-\ln S)$ at every size, and the rates are related by $J=(e^\Theta/S)J_{\rm cl}$. The sum (20) for $J_{\rm cl}$ remains to be evaluated.

### Critical size and barrier

Write $w(n)=W_{\rm cl}(n)/k_BT$ and treat $n$ as continuous. The work is largest where

$$w'(n)=\tfrac23\Theta n^{-1/3}-\ln S=0,\qquad n_*=\left(\frac{2\Theta}{3\ln S}\right)^3. \tag{23}$$

A cluster smaller than $n_*$ lowers its free energy by evaporating, and a larger one by growing. To find the height of the maximum, replace $\ln S$ by $\tfrac23\Theta n_*^{-1/3}$:

$$w(n_*)=\Theta n_*^{2/3}-\tfrac23\Theta n_*^{2/3}=\tfrac13\Theta n_*^{2/3}=\frac{4\Theta^3}{27\ln^2S}. \tag{24}$$

The last step uses $n_*^{2/3}=4\Theta^2/(9\ln^2S)$. The second derivative at the maximum is

$$w''(n_*)=-\tfrac29\Theta n_*^{-4/3}. \tag{25}$$

### The classical rate in closed form

Each term of the sum (20) is $e^{w(n)}/(a_nN_1^2)$. If the maximum is high, and wide compared with one atom, the sum may be replaced by an integral over a Gaussian centred at $n_*$, with $a_n$ taken at $n_*$:

$$\frac1{J_{\rm cl}}\simeq\frac{e^{w(n_*)}}{a_{n_*}N_1^2}\sqrt{\frac{2\pi}{|w''(n_*)|}}. \tag{26}$$

Inverting this expression and inserting equation (25) gives

$$J_{\rm cl}\simeq a_{n_*}N_1^2\,n_*^{-2/3}\sqrt{\frac{\Theta}{9\pi}}\;e^{-w(n_*)}. \tag{27}$$

With the attachment law (12), the factor $n_*^{2/3}$ cancels. The remaining prefactor, apart from $N_1^2$, is

$$s_1\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{s_1\sigma}{9\pi k_BT}}
=\sqrt{\frac{s_1^3\sigma}{18\pi^2m}}
=\sqrt{\frac{36\pi v^2\sigma}{18\pi^2m}}
=v\sqrt{\frac{2\sigma}{\pi m}}, \tag{28}$$

because $s_1^3=36\pi v^2$. The classical rate is therefore

$$J_{\rm cl}\simeq vN_1^2\sqrt{\frac{2\sigma}{\pi m}}\exp\left(-\frac{4\Theta^3}{27\ln^2S}\right), \tag{29}$$

and the rate with vanishing monomer work is

$$J\simeq \frac{vN_1^2}{S}\sqrt{\frac{2\sigma}{\pi m}}\exp\left(\Theta-\frac{4\Theta^3}{27\ln^2S}\right). \tag{30}$$

The approximation lies in the Gaussian integral and not in the factor between the two rates. For the four pairs $(\Theta,S)$ listed in the first half, with the attachment law (12), equation (30) differs from the solution of the balance equations by about 0.5 % of its value or less.

With capillary evaporation rates and the true monomer density, the steady nucleation rate is $e^\Theta/S$ times the classical one, and both rates now have closed approximate forms. What remains is to see how the shift changes the barrier and the dependence on supersaturation, to evaluate the rates for silver vapour, and to examine how firmly the factor is established.
